**Upper limit on a penetration probability when no simulated ion reaches the layer**

For \(N\) independent, equally weighted ions without a hit, the 95 percent upper limit on the hit probability \(p\) is \(p_U=1-0.05^{1/N}\), which is below \(3/N\). The program asserts that this formula agrees with a root search on the binomial distribution, and that the complete rule for any number of hits covers the true \(p\) in at least 95 percent of studies for \(N=50\) on a grid of \(p\). Simulated studies with \(p=3/N\) are empty in about 5 percent of cases for both Gaussian and exponential depths. When the ions are split into correlated families of ten, that fraction rises to about 38 percent, in agreement with numerical integration. In the boron example, an empty run of 10 000 ions gives \(p<3\times10^{-4}\), and an empty run of 299 572 ions gives \(p\le10^{-5}\). The program also asserts that the assumed channelling tail, with \(p\approx1.4\times10^{-3}\), exceeds the first of these limits. The limit thus covers the sampling error of the model and not the physics that the model omits.

## Program and output

```python
# Result under test: if none of N independent simulated ions reaches a buried
# layer, the one-sided 95 % upper limit on the penetration probability p is
#     p_U = 1 - 0.05**(1/N) < ln(20)/N < 3/N.
# N: ions in a run; k: ions at rest at or beyond the layer top ("hits");
# alpha = 0.05: allowed chance of an empty run when p equals the limit.
# A Gaussian depth law stands in for a transport code, so the true p is known.
# Depths are in nm, sheet densities in cm^-2. Material inputs are rough values.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import binom, norm

rng = np.random.default_rng(2024)
alpha = 0.05
log_factor = np.log(1 / alpha)


def limit_by_root(hits, ions, error=alpha):
    """Upper limit from its definition: P(at most `hits`; p) = error."""
    return brentq(lambda p: binom.cdf(hits, ions, p) - error,
                  1e-12, 1 - 1e-12, xtol=1e-16, rtol=1e-12)


def limit_formula(ions):
    """Closed form for an empty run, written to avoid cancellation."""
    return -np.expm1(-log_factor / ions)


# --- closed form, inequality and expansion ---
for ions in (1, 5, 100, 10000):
    assert abs(limit_by_root(0, ions) / limit_formula(ions) - 1) < 1e-8
for ions in range(1, 2001):
    assert limit_formula(ions) < log_factor / ions < 3 / ions
for ions in (10, 100):
    x = log_factor / ions
    remainder = limit_by_root(0, ions) / x - (1 - x / 2)
    assert 0 < remainder < x**2 / 6

# --- coverage of the complete rule, summed over all hit counts ---
small_n = 50
all_limits = np.array([limit_by_root(k, small_n) for k in range(small_n)]
                      + [1.0])
counts = np.arange(small_n + 1)
coverages = []
for p in np.linspace(0.001, 0.999, 999):
    coverages.append(binom.pmf(counts, small_n, p)[all_limits >= p].sum())
min_coverage = min(coverages)
assert min_coverage >= 0.95 - 1e-9

# --- posterior with a uniform prior, by quadrature ---
bayes_limit = limit_formula(small_n + 1)
inside = quad(lambda p: (1 - p)**small_n, 0, bayes_limit)[0]
whole = quad(lambda p: (1 - p)**small_n, 0, 1)[0]
assert abs(inside / whole - 0.95) < 1e-8

# --- repeated studies with p = 3/N, for two different depth laws ---
study_n, batches, batch_size = 1000, 5, 4000
studies = batches * batch_size
p_edge = 3 / study_n
gauss_edge = norm.isf(p_edge)
expo_edge = -np.log(p_edge)
empty_gauss = empty_expo = 0
for _ in range(batches):
    depths = rng.standard_normal((batch_size, study_n))
    empty_gauss += np.sum(depths.max(axis=1) < gauss_edge)
    depths = rng.standard_exponential((batch_size, study_n))
    empty_expo += np.sum(depths.max(axis=1) < expo_edge)
frac_gauss, frac_expo = empty_gauss / studies, empty_expo / studies
expected_empty = (1 - p_edge)**study_n
# 4.5 standard errors of the sampled fraction
sampling_tol = 4.5 * np.sqrt(expected_empty * (1 - expected_empty) / studies)
assert abs(frac_gauss - expected_empty) < sampling_tol
assert abs(frac_expo - expected_empty) < sampling_tol

# --- split ions: ten per family share most of their random depth ---
family_size, shared = 10, 0.9
families = study_n // family_size
empty_split = 0
for _ in range(batches):
    ancestor = rng.standard_normal((batch_size, families, 1))
    own = rng.standard_normal((batch_size, families, family_size))
    depths = np.sqrt(shared) * ancestor + np.sqrt(1 - shared) * own
    empty_split += np.sum(depths.max(axis=(1, 2)) < gauss_edge)
frac_split = empty_split / studies


def family_hit_density(a):
    miss = norm.cdf((gauss_edge - np.sqrt(shared) * a) / np.sqrt(1 - shared))
    return norm.pdf(a) * (1 - miss**family_size)


family_hit = quad(family_hit_density, -10, 10, points=[1, 2, 3, 4],
                  epsabs=1e-12, limit=200)[0]
split_expected = (1 - family_hit)**families
split_tol = 4.5 * np.sqrt(split_expected * (1 - split_expected) / studies)
assert abs(frac_split - split_expected) < split_tol
assert frac_split > 2 * alpha
assert p_edge <= family_hit <= family_size * p_edge

# --- worked example: boron in a silicon film over a buried layer ---
mean_depth, straggle, layer_depth = 40.0, 18.0, 130.0
dose = 1e15
run_n = 10000
true_p = norm.sf((layer_depth - mean_depth) / straggle)
tail_area = quad(lambda z: norm.pdf(z, mean_depth, straggle), layer_depth,
                 layer_depth + 10 * straggle, epsabs=0, epsrel=1e-9)[0]
assert abs(tail_area / true_p - 1) < 1e-6
run_hits = int(np.sum(rng.normal(mean_depth, straggle, run_n) >= layer_depth))
assert run_hits == 0
run_limit = limit_by_root(run_hits, run_n)
one_hit_factor = run_n * limit_by_root(1, run_n)

# --- size of a run that can certify a chosen probability ---
target_p = 1e-5
plan_n = int(np.ceil(np.log(alpha) / np.log1p(-target_p)))
assert binom.cdf(0, plan_n, target_p) <= alpha
assert binom.cdf(0, plan_n - 1, target_p) > alpha
plan_empty_chance = binom.pmf(0, plan_n, true_p)
plan_hits = int(np.sum(rng.normal(mean_depth, straggle, plan_n)
                       >= layer_depth))
plan_limit = limit_by_root(plan_hits, plan_n)

# --- neglected effect: channelled ions with an exponential deep tail ---
channel_share, channel_length = 0.05, 25.0
channel_p = ((1 - channel_share) * true_p + channel_share
             * np.exp(-(layer_depth - mean_depth) / channel_length))


def channelled_hits(ions):
    random_depth = rng.normal(mean_depth, straggle, ions)
    deep = mean_depth + rng.exponential(channel_length, ions)
    depth = np.where(rng.random(ions) < channel_share, deep, random_depth)
    return int(np.sum(depth >= layer_depth))


check_n = 2000000
channel_se = np.sqrt(channel_p * (1 - channel_p) / check_n)
assert abs(channelled_hits(check_n) / check_n - channel_p) < 4.5 * channel_se
assert channel_p > 3 / run_n
channel_run_hits = channelled_hits(run_n)
channel_empty_chance = binom.pmf(0, run_n, channel_p)

# --- neglected effect: depth scale of the model wrong by 10 percent ---
scale_error = 0.10
scaled_p = norm.sf((layer_depth / (1 + scale_error) - mean_depth) / straggle)

# --- neglected effect: diffusion during the anneal ---
anneal_celsius, anneal_time = 1000.0, 10.0
prefactor, activation = 1.0, 3.5        # cm^2/s and eV, rough for boron
kelvin = constants.convert_temperature(anneal_celsius, 'C', 'K')
thermal_ev = constants.k * kelvin / constants.e
diffusivity = prefactor * np.exp(-activation / thermal_ev)
nm2_per_cm2 = 1e14
enhancement = 10.0
anneal_results = []
for factor in (1.0, enhancement):
    spread = np.sqrt(2 * factor * diffusivity * anneal_time * nm2_per_cm2)
    width = np.hypot(straggle, spread)
    annealed_p = norm.sf((layer_depth - mean_depth) / width)

    # reflecting wafer surface included, to test that it may be ignored
    def arrivals(z):
        direct = norm.sf((layer_depth - z) / spread)
        mirrored = norm.sf((layer_depth + z) / spread)
        return norm.pdf(z, mean_depth, straggle) * (direct + mirrored)

    integral = quad(arrivals, 0, mean_depth + 12 * straggle,
                    points=[80, 110, 130, 150], epsabs=0, epsrel=1e-8,
                    limit=300)[0]
    assert abs(integral / annealed_p - 1) < 1e-3
    anneal_results.append((spread, annealed_p))
peak_density = dose / (np.sqrt(2 * np.pi) * straggle * 1e-7)
intrinsic_density = 1e19                # cm^-3 at the anneal, rough

# --- printed record ---
print(f"ln 20 (95 % numerator): {log_factor:.4f}")
print(f"numerators for 90 % and 99 %: {np.log(10):.3f}, {np.log(100):.3f}")
for ions in (10, 100, 10000):
    exact = limit_by_root(0, ions)
    print(f"N = {ions}: exact limit {exact:.5g}, 3/N {3/ions:.5g}, "
          f"3/N too high by {100*(3/ions/exact-1):.2f} %")
print(f"numerator after one hit, N = {run_n}: {one_hit_factor:.3f}")
print(f"lowest coverage of full rule, N = {small_n}: {min_coverage:.4f}")
print(f"N = {small_n}: limit {limit_formula(small_n):.5f}, "
      f"uniform-prior limit {bayes_limit:.5f}")
print(f"repeated studies: {studies}, ions in each: {study_n}, p = {p_edge}")
print(f"expected empty fraction: {expected_empty:.4f}")
print(f"simulated, Gaussian depths: {frac_gauss:.4f}")
print(f"simulated, exponential depths: {frac_expo:.4f}")
print(f"split ions: {families} families of {family_size}, "
      f"shared variance {shared}")
print(f"split ions, empty fraction simulated: {frac_split:.4f}")
print(f"split ions, empty fraction by quadrature: {split_expected:.4f}")
print(f"probability that a family has a hit: {family_hit:.5f}")
print(f"mean depth, straggle, layer depth: {mean_depth}, {straggle}, "
      f"{layer_depth} nm")
print(f"implanted dose: {dose:.1e} cm^-2")
print(f"first run: {run_n} ions, {run_hits} hits")
print(f"first run, exact 95 % limit on p: {run_limit:.4e}")
print(f"first run, 3/N: {3/run_n:.4e}")
print(f"sheet density limit, dose*3/N: {dose*3/run_n:.2e} cm^-2")
print(f"true p of the Gaussian model: {true_p:.3e}")
print(f"true sheet density of that model: {dose*true_p:.2e} cm^-2")
print(f"target p: {target_p:.1e}, target sheet density: "
      f"{dose*target_p:.1e} cm^-2")
print(f"ions needed in an empty run: {plan_n}; 3/p: {3/target_p:.0f}")
print(f"chance that this run is empty: {plan_empty_chance:.3f}")
print(f"second run: {plan_hits} hits, 95 % limit on p {plan_limit:.3e}")
print(f"second run, sheet density limit: {dose*plan_limit:.2e} cm^-2")
print(f"channelled share {channel_share}, decay length {channel_length} nm")
print(f"p with channelling: {channel_p:.3e}")
print(f"sheet density with channelling: {dose*channel_p:.2e} cm^-2")
print(f"hits in {run_n} ions with channelling: {channel_run_hits}")
print(f"chance of no hit with channelling: {channel_empty_chance:.1e}")
print(f"p if all depths are {100*scale_error:.0f} % larger: {scaled_p:.3e}")
print(f"anneal: {anneal_celsius:.0f} C ({kelvin:.2f} K), {anneal_time:.0f} s")
print(f"diffusivity prefactor {prefactor} cm^2/s, activation {activation} eV")
print(f"boron diffusivity: {diffusivity:.2e} cm^2/s")
print(f"plain diffusion: spread {anneal_results[0][0]:.2f} nm, "
      f"p {anneal_results[0][1]:.2e}")
print(f"diffusion enhanced {enhancement:.0f} times: spread "
      f"{anneal_results[1][0]:.2f} nm, p {anneal_results[1][1]:.2e}")
print(f"peak boron concentration: {peak_density:.2e} cm^-3")
print(f"rough intrinsic density at anneal: {intrinsic_density:.0e} cm^-3, "
      f"ratio {peak_density/intrinsic_density:.0f}")
print("no test failed")
```

Output:

```
ln 20 (95 % numerator): 2.9957
numerators for 90 % and 99 %: 2.303, 4.605
N = 10: exact limit 0.25887, 3/N 0.3, 3/N too high by 15.89 %
N = 100: exact limit 0.029513, 3/N 0.03, 3/N too high by 1.65 %
N = 10000: exact limit 0.00029953, 3/N 0.0003, 3/N too high by 0.16 %
numerator after one hit, N = 10000: 4.743
lowest coverage of full rule, N = 50: 0.9501
N = 50: limit 0.05816, uniform-prior limit 0.05705
repeated studies: 20000, ions in each: 1000, p = 0.003
expected empty fraction: 0.0496
simulated, Gaussian depths: 0.0493
simulated, exponential depths: 0.0481
split ions: 100 families of 10, shared variance 0.9
split ions, empty fraction simulated: 0.3750
split ions, empty fraction by quadrature: 0.3765
probability that a family has a hit: 0.00972
mean depth, straggle, layer depth: 40.0, 18.0, 130.0 nm
implanted dose: 1.0e+15 cm^-2
first run: 10000 ions, 0 hits
first run, exact 95 % limit on p: 2.9953e-04
first run, 3/N: 3.0000e-04
sheet density limit, dose*3/N: 3.00e+11 cm^-2
true p of the Gaussian model: 2.867e-07
true sheet density of that model: 2.87e+08 cm^-2
target p: 1.0e-05, target sheet density: 1.0e+10 cm^-2
ions needed in an empty run: 299572; 3/p: 300000
chance that this run is empty: 0.918
second run: 0 hits, 95 % limit on p 1.000e-05
second run, sheet density limit: 1.00e+10 cm^-2
channelled share 0.05, decay length 25.0 nm
p with channelling: 1.366e-03
sheet density with channelling: 1.37e+12 cm^-2
hits in 10000 ions with channelling: 14
chance of no hit with channelling: 1.2e-06
p if all depths are 10 % larger: 7.014e-06
anneal: 1000 C (1273.15 K), 10 s
diffusivity prefactor 1.0 cm^2/s, activation 3.5 eV
boron diffusivity: 1.40e-14 cm^2/s
plain diffusion: spread 5.29 nm, p 8.04e-07
diffusion enhanced 10 times: spread 16.72 nm, p 1.24e-04
peak boron concentration: 2.22e+20 cm^-3
rough intrinsic density at anneal: 1e+19 cm^-3, ratio 22
no test failed
```
